# Squeeze-film damping of a tilting strip

## Result

A rigid strip of width $W$ and length $L$ lies parallel to a fixed substrate across a fluid film of thickness $h$ and viscosity $\mu$. It tilts slightly about its central long axis. The film opposes the tilt with the torque

$$
N=-b\,\dot\theta ,\qquad b=\frac{\mu L W^5}{60\,h^3}.
$$

The premises are $L\gg W\gg h$, a small tilt $|\theta|W/2\ll h$, an incompressible Newtonian fluid of constant viscosity, no slip at the walls, negligible fluid inertia, and ambient pressure at both long edges.

At fixed $L$, $h$ and $\mu$, doubling the width multiplies $b$ by 32. At fixed $L$, $W$ and $\mu$, halving the gap multiplies $b$ by 8.

## Conventions

The coordinate $x$ runs across the strip from $-W/2$ to $W/2$, with the tilt axis at $x=0$. The coordinate $z$ runs from the substrate at $z=0$ to the underside of the strip. The axis lies in the plane of that underside. A positive $\theta$ raises the side $x>0$, so the local gap and its rate of change are

$$
H(x,t)=h+\theta x,\qquad \frac{\partial H}{\partial t}=\Omega x,\qquad \Omega=\dot\theta .
$$

The pressure $p$ is measured from ambient, and the upper face of the strip is at ambient pressure. The torque $N$ is positive when it tends to increase $\theta$. The volume flux per unit length of strip is

$$
q(x)=\int_0^h u\,dz ,
$$

where $u$ is the fluid velocity along $x$. All equations keep terms of first order in $\theta$ and $\Omega$, so the film thickness in the flow laws is $h$. The horizontal velocity of the underside is $-\Omega\theta x$, which is of second order, and therefore $u=0$ on both walls.

Conservation of volume in a slice of the film reads

$$
\frac{dq}{dx}=-\Omega x .
$$

Both derivations use this balance. They differ in how they find the flow and the torque.

## Worked values for a relay armature

The model is a torsional relay armature in a sealed gas. It has $W=$ 100 µm, $L=$ 1000 µm and $h=$ 3 µm. The gas has an assumed viscosity of 1.5 × 10⁻⁵ Pa s. The hinge has an assumed torsional stiffness $\kappa$ of 10⁻⁸ N m per radian, and the armature has an assumed moment of inertia $J$ of 4 × 10⁻¹⁸ kg m². The tilt rate for the pressure and the torque is 50 rad/s.

| Quantity | Formula | Value |
|---|---|---|
| Damping coefficient | $b=\mu LW^5/(60h^3)$ | 9.26 × 10⁻¹⁴ N m s |
| Magnitude of film torque | $b\Omega$ | 4.63 × 10⁻¹² N m |
| Peak film pressure | $\mu\Omega W^3/(6\sqrt3\,h^3)$ | 2.67 Pa |
| Quality factor | $Q=\sqrt{\kappa J}/b$ | 2.16 |
| Amplitude decay time | $2J/b$ | 8.64 × 10⁻⁵ s |
| Gap for critical damping | $h_c=\left[\mu LW^5/(120\sqrt{\kappa J})\right]^{1/3}$ | 1.84 µm |

The last three rows follow from the free motion of the armature,

$$
J\ddot\theta+b\dot\theta+\kappa\theta=0 .
$$

A solution proportional to $e^{st}$ requires

$$
s=\frac{-b\pm\sqrt{b^2-4J\kappa}}{2J}.
$$

The motion oscillates when $b<2\sqrt{\kappa J}$, and its amplitude then falls as $e^{-bt/(2J)}$. Critical damping occurs at $b=2\sqrt{\kappa J}$. Inserting the formula for $b$ and solving for the gap gives $h_c$. The model gap exceeds $h_c$, so this armature rings after release.

## First derivation: pressure and its moment

**Flow in the film.** With $h\ll W$ and no fluid inertia, the momentum balance reduces to

$$
\mu\frac{\partial^2u}{\partial z^2}=\frac{dp}{dx},\qquad \frac{\partial p}{\partial z}=0 .
$$

The solution that vanishes at $z=0$ and $z=h$ is

$$
u=-\frac{1}{2\mu}\frac{dp}{dx}\,z(h-z).
$$

Since $\int_0^h z(h-z)\,dz=h^3/6$, the flux is

$$
q=-\frac{h^3}{12\mu}\frac{dp}{dx}.
$$

**Equation for the pressure.** Inserting this flux in the volume balance gives

$$
\frac{d^2p}{dx^2}=\frac{12\mu\Omega}{h^3}\,x .
$$

Two integrations yield

$$
p=\frac{2\mu\Omega}{h^3}\left(x^3+c_1x+c_0\right).
$$

The conditions $p(W/2)=p(-W/2)=0$ require $c_0=0$ and $c_1=-W^2/4$. Hence

$$
p(x)=-\frac{2\mu\Omega}{h^3}\,x\left(\frac{W^2}{4}-x^2\right).
$$

For $\Omega>0$ the pressure is below ambient under the rising half and above ambient under the sinking half. Both halves oppose the motion.

The slope of $p$ vanishes where $W^2/4=3x^2$, that is at $x=\pm W/(2\sqrt3)$. There the bracket equals $W^2/6$, and the magnitude of the pressure is

$$
|p|_{\max}=\frac{\mu|\Omega| W^3}{6\sqrt3\,h^3}.
$$

**Torque.** The film pushes the underside upward with pressure $p$, at lever arm $x$. The shear stress on the underside acts in a plane that contains the axis and has no moment about it at this order. The viscous normal stress $2\mu\,\partial w/\partial z$, with $w$ the vertical velocity, equals $-2\mu\,\partial u/\partial x$. It vanishes on the underside because $u=0$ all along it. Therefore

$$
N=L\int_{-W/2}^{W/2}p\,x\,dx
=-\frac{2\mu\Omega L}{h^3}\left[\frac{W^2}{4}\cdot\frac{W^3}{12}-\frac{W^5}{80}\right].
$$

The bracket is $W^5(1/48-1/80)=W^5/120$. This gives

$$
N=-\frac{\mu LW^5}{60h^3}\,\Omega ,
$$

which is the stated result.

## Second derivation: least dissipation

This route finds the heat produced in the film and equates it to the power spent in tilting the strip. It does not solve for the pressure.

**The minimum principle.** Let $\mathbf u$ be the Stokes flow in the film cross-section, with strain rate $e(\mathbf u)$ and stress $\sigma(\mathbf u)$. Its walls have prescribed velocities, and its open edges carry the uniform traction $-p_a\mathbf n$, where $p_a$ is the ambient pressure and $\mathbf n$ the outward normal. The dissipation per unit length is

$$
D[\mathbf u]=2\mu\int e(\mathbf u):e(\mathbf u)\,dA .
$$

Let $\mathbf u+\mathbf v$ be another divergence-free flow with the same wall velocities. Then $\mathbf v$ is divergence-free and vanishes on the walls. Because $\nabla\cdot\sigma(\mathbf u)=0$, the cross term in $D[\mathbf u+\mathbf v]$ is

$$
4\mu\int e(\mathbf u):e(\mathbf v)\,dA
=2\oint \mathbf v\cdot\sigma(\mathbf u)\cdot\mathbf n\,ds
=-2p_a\int_{\rm edges}\mathbf v\cdot\mathbf n\,ds=0 .
$$

The last integral vanishes because $\mathbf v$ carries no net volume out of the film. Hence $D[\mathbf u+\mathbf v]=D[\mathbf u]+D[\mathbf v]\ge D[\mathbf u]$, and the Stokes flow has the least dissipation among the admissible flows.

**Best profile at a given flux.** In a film with $h\ll W$ the leading part of the dissipation is $\mu(\partial u/\partial z)^2$ per unit volume. Integration by parts, with $u=0$ on both walls, gives

$$
q=\int_0^hu\,dz=-\int_0^h\left(z-\frac h2\right)\frac{\partial u}{\partial z}\,dz .
$$

The Cauchy–Schwarz inequality then yields

$$
q^2\le\frac{h^3}{12}\int_0^h\left(\frac{\partial u}{\partial z}\right)^2dz .
$$

Equality holds when $\partial u/\partial z$ is proportional to $z-h/2$. With the required flux, this is the profile

$$
u=\frac{6q}{h^3}\,z(h-z).
$$

The least dissipation per unit area of strip is therefore $12\mu q^2/h^3$. The volume balance ensures that a vertical velocity obtained from $\partial w/\partial z=-\partial u/\partial x$, with $w=0$ on the substrate, reaches $\Omega x$ at the strip. The profile is thus admissible.

**Best flux.** The volume balance fixes the flux up to a constant $q_0$, the flux beneath the axis:

$$
q(x)=q_0-\frac{\Omega x^2}{2}.
$$

The total dissipation as a function of this constant is

$$
\Phi(q_0)=\frac{12\mu L}{h^3}\int_{-W/2}^{W/2}\left(q_0-\frac{\Omega x^2}{2}\right)^2dx
$$

$$
=\frac{12\mu L}{h^3}\left(Wq_0^2-\frac{\Omega W^3}{12}q_0+\frac{\Omega^2W^5}{320}\right).
$$

Setting $d\Phi/dq_0=0$ gives

$$
q_0=\frac{\Omega W^2}{24}.
$$

The coefficient of $q_0^2$ is positive, so this is the minimum. Its value is

$$
\Phi_{\min}=\frac{12\mu L\Omega^2W^5}{h^3}\left(\frac1{320}-\frac1{576}\right)
=\frac{12\mu L\Omega^2W^5}{h^3}\cdot\frac1{720}
=\frac{\mu LW^5}{60h^3}\,\Omega^2 .
$$

**Power balance.** The strip delivers the power $-N\Omega=b\Omega^2$ to the film. The ambient pressure does no net work at the edges, because the volume under the strip changes at the rate $L\int\Omega x\,dx=0$. With no fluid inertia, the delivered power equals the dissipation:

$$
b\,\Omega^2=\Phi_{\min}.
$$

Division by $\Omega^2$ gives $b=\mu LW^5/(60h^3)$ again.

## What each route assumes

**Both routes** take the strip as rigid and the film as thin, incompressible and Newtonian with constant viscosity. Both use no slip, first order in the tilt, and flow in planes perpendicular to the long axis. This last premise replaces the flow near the two short ends by the flow of an endless strip.

**The pressure route** also assumes the film form of the momentum balance, with pressure uniform through the thickness. Its two integration constants come from ambient pressure at the two edges. It delivers the pressure distribution as well as the torque.

**The dissipation route** also assumes Stokes flow with uniform traction at the open edges, which is what the minimum principle needs. It requires that the fluid store no kinetic energy, so that all the delivered power becomes heat. The equality of the edge pressures enters through the minimisation over $q_0$. The corresponding pressure drop from edge to edge is $-(12\mu/h^3)\int q\,dx$, and the minimum condition is $\int q\,dx=0$.

## Two consequences

**A seal beneath the axis.** Suppose a thin wall fixed to the substrate blocks the flow at $x=0$ without touching the strip. Then $q_0=0$, and the dissipation gives

$$
b_{\rm seal}=\frac{12\mu L}{h^3}\cdot\frac{W^5}{320}=\frac{3\mu LW^5}{80h^3}=\frac94\,b .
$$

The exchange of fluid between the two halves thus lowers the damping by the factor $4/9$.

**A displaced axis.** Let the tilt axis lie at $x=a$, parallel to the long edges and in the plane of the underside, with the same uniform rest gap. The tilt is again small enough for the linear equations. The gap now changes at the rate $\Omega(x-a)$, and the pressure that vanishes at both edges is

$$
p=-\frac{2\mu\Omega}{h^3}\,x\left(\frac{W^2}{4}-x^2\right)+\frac{6\mu\Omega a}{h^3}\left(\frac{W^2}{4}-x^2\right).
$$

In the moment $L\int p\,(x-a)\,dx$ the terms linear in $a$ have odd integrands and vanish. The remaining terms give

$$
b(a)=\frac{\mu LW^3}{h^3}\left(\frac{W^2}{60}+a^2\right).
$$

For a strip hinged along one edge, $a=W/2$ and the bracket becomes $4W^2/15$. Its damping coefficient is 16 times that of the centrally hinged strip.